# Does a vibrational participation ratio below one prove localisation?: a program that tests the result

```python
# Result under test: an extended standing wave with one wavevector and one
# fixed polarisation has participation ratio 2/3, so a ratio below one
# does not prove localisation.
# Definition: p = (sum_i w_i)^2 / (N sum_i w_i^2), w_i = |u_i|^2,
# u_i = displacement of atom i, N = number of atoms.
# Mass-weighted version: u_i is replaced by sqrt(m_i) u_i.
# Other symbols: r = decay factor per site of a bound mode,
# eps = relative mass deficit of an impurity, eta = share of the squared
# displacement carried by a random (non-affine) field.
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy import constants as const


def participation(weights):
    weights = np.asarray(weights).ravel()
    return weights.sum()**2 / (weights.size * (weights**2).sum())


rng = np.random.default_rng(12)

# Phase averages by symbolic integration
t = sp.symbols("t", real=True)
mean2 = sp.integrate(sp.sin(t)**2, (t, 0, 2*sp.pi)) / (2*sp.pi)
mean4 = sp.integrate(sp.sin(t)**4, (t, 0, 2*sp.pi)) / (2*sp.pi)
p_limit = sp.simplify(mean2**2 / mean4)
assert p_limit == sp.Rational(2, 3)
print("mean sin^2, mean sin^4, limit of p:", mean2, mean4, p_limit)

# Normal modes of chains with fixed ends, compared with exact finite sums
for n_chain in (59, 599):
    matrix = (2*np.eye(n_chain) - np.eye(n_chain, k=1)
              - np.eye(n_chain, k=-1))
    vectors = eigh(matrix)[1]
    measured = np.array([participation(v**2) for v in vectors.T])
    expected = np.full(n_chain, 2*(n_chain + 1)/(3*n_chain))
    middle = (n_chain + 1)//2 - 1
    expected[middle] = (n_chain + 1)/(2*n_chain)
    assert np.allclose(measured, expected, atol=1e-8)
    print(f"fixed chain N={n_chain}: p lowest mode {measured[0]:.5f},"
          f" exceptional middle mode {measured[middle]:.5f}")

# Polarisation, definition and number of modulated directions
phase = 2*np.pi*7*np.arange(600)/600 + 0.3
for direction in ([1, 0, 0], [1, 2, 2], [1, 1, 1]):
    unit = np.array(direction)/np.linalg.norm(direction)
    field = np.sin(phase)[:, None]*unit
    p_atom = participation((field**2).sum(axis=1))
    p_component = participation(field**2)
    assert abs(p_atom - 2/3) < 1e-10
    assert abs(p_component - 2/(9*(unit**4).sum())) < 1e-10
    print(f"polarisation {direction}: p by atoms {p_atom:.4f},"
          f" by components {p_component:.4f}")
rotating = np.column_stack([np.sin(phase), np.cos(phase)])
p_rotating = participation((rotating**2).sum(axis=1))
assert abs(p_rotating - 1) < 1e-12
s = np.sin(2*np.pi*np.arange(24)/24 + 0.2)
p_product = participation(np.einsum("i,j,k->ijk", s, s, s)**2)
assert abs(p_product - 8/27) < 1e-10
print(f"two perpendicular waves a quarter period apart: p {p_rotating:.4f}")
print(f"product of three sines: p {p_product:.4f}")

# Silica-like box: rough density and transverse sound speed
mass_si, mass_o = 28.085, 15.999       # atomic mass units
density, speed = 2200.0, 3800.0        # kg/m^3, m/s
mean_mass = (mass_si + 2*mass_o)/3
mean_square_mass = (mass_si**2 + 2*mass_o**2)/3
atom_mass = mean_mass*const.atomic_mass
spacing = (atom_mass/density)**(1/3)
print(f"masses Si, O, mean: {mass_si:.3f}, {mass_o:.3f}, {mean_mass:.3f} u")
print(f"density {density/1000:.1f} g/cm^3, sound speed {speed/1000:.1f} km/s")
print(f"site spacing {spacing*1e9:.4f} nm")


def box_modes(n_long, n_side, seed, spring_spread):
    """Two lowest non-uniform modes of a periodic mass-disordered box."""
    local = np.random.default_rng(seed)
    n_atoms = n_long*n_side**2
    masses = np.full(n_atoms, mass_o/mean_mass)
    masses[:n_atoms//3] = mass_si/mean_mass
    local.shuffle(masses)
    sites = np.arange(n_atoms).reshape(n_long, n_side, n_side)
    stiffness = np.zeros((n_atoms, n_atoms))
    for axis in range(3):
        i, j = sites.ravel(), np.roll(sites, -1, axis=axis).ravel()
        spring = 1 + spring_spread*local.uniform(-1, 1, n_atoms)
        stiffness[i, i] += spring
        stiffness[j, j] += spring
        stiffness[i, j] -= spring
        stiffness[j, i] -= spring
    root = np.sqrt(masses)
    values, vectors = eigh(stiffness/np.outer(root, root),
                           subset_by_index=[0, 2])
    angle = 2*np.pi*np.repeat(np.arange(n_long), n_side**2)/n_long
    basis = np.column_stack([np.sin(angle), np.cos(angle)])
    basis /= np.sqrt(n_atoms/2)
    rows = []
    for mode in (1, 2):
        weighted = vectors[:, mode]
        u = weighted/root
        share = ((basis.T @ u)**2).sum()/(u @ u)
        frequency = np.sqrt(values[mode])*speed/(2*np.pi*spacing)
        rows.append([participation(u**2), participation(weighted**2),
                     share, frequency])
    return np.array(rows)


p_weighted_formula = 2/3*mean_mass**2/mean_square_mass
print(f"predicted mass-weighted p: {p_weighted_formula:.4f}")
for n_long, spread in ((12, 0.0), (24, 0.0), (24, 0.5)):
    rows = np.vstack([box_modes(n_long, 6, seed, spread)
                      for seed in range(6)])
    p_u, p_e, share, frequency = rows.mean(axis=0)
    n_atoms = n_long*36
    assert abs(p_u - 2/3) < 0.015
    assert abs(p_e - p_weighted_formula) < 0.015
    assert rows[:, 2].min() > 0.97
    if spread == 0:
        f_sine = speed/(np.pi*spacing)*np.sin(np.pi/n_long)
        assert abs(frequency/f_sine - 1) < 0.02
        if n_long == 24:
            f_example = frequency
    print(f"box N={n_atoms}, length {n_long*spacing*1e9:.2f} nm,"
          f" spring spread +-{100*spread:.0f} %:")
    print(f"  mean p {p_u:.4f} (range {rows[:, 0].min():.4f} to"
          f" {rows[:, 0].max():.4f}), mass-weighted {p_e:.4f}")
    print(f"  sine share {100*share:.2f} %, frequency {frequency/1e12:.3f} THz,"
          f" N p = {n_atoms*p_u:.0f} atoms")

# Neglected effect: irregular atomic positions
n_box = 864
w = np.sin(rng.uniform(0, 2*np.pi, (4000, n_box)))**2
samples = w.sum(axis=1)**2/(n_box*(w**2).sum(axis=1))
spread_formula = 2/3*np.sqrt(5/(18*n_box))
assert abs(samples.std()/spread_formula - 1) < 0.07
assert abs(samples.mean() - 2/3) < 0.003
print(f"random positions, N={n_box}: p {samples.mean():.4f}, standard"
      f" deviation {samples.std():.4f} (formula {spread_formula:.4f})")

# Neglected effect: extended non-affine motion in three dimensions
n_sample = 1000000
angles = rng.uniform(0, 2*np.pi, n_sample)
for eta in (0.2, 0.5, 1.0):
    field = np.sqrt(eta/3)*rng.standard_normal((n_sample, 3))
    field[:, 1] += np.sqrt(2*(1 - eta))*np.sin(angles)
    p_mixed = participation((field**2).sum(axis=1))
    p_formula = 1/(1.5 + eta/3 - eta**2/6)
    assert abs(p_mixed - p_formula) < 0.005
    print(f"non-affine share {eta:.1f}: p sampled {p_mixed:.4f},"
          f" formula {p_formula:.4f}")

# Neglected effect: finite thermal amplitude of the example mode
temperature = 300.0
thermal = const.k*temperature
omega = 2*np.pi*f_example
rms = np.sqrt(thermal/(n_box*atom_mass*omega**2))
strain = 2*np.pi/(24*spacing)*rms
quantum_ratio = const.h*f_example/thermal
assert quantum_ratio < 0.3 and strain < 0.02
print(f"at {temperature:.0f} K: h f/(k T) {quantum_ratio:.3f}, rms displacement"
      f" {rms*1e9:.5f} nm, rms strain {100*strain:.3f} %")


def impurity_mode(n_ring, eps):
    """Highest mode of a ring with one light atom; squared displacements."""
    masses = np.ones(n_ring)
    masses[0] = 1 - eps
    matrix = 2*np.eye(n_ring)
    i = np.arange(n_ring)
    matrix[i, (i + 1) % n_ring] -= 1
    matrix[(i + 1) % n_ring, i] -= 1
    root = np.sqrt(masses)
    vector = eigh(matrix/np.outer(root, root),
                  subset_by_index=[n_ring - 1, n_ring - 1])[1][:, 0]
    return (vector/root)**2


# A truly localised mode: its participation number stays constant
eps = 0.05
r = (1 - eps)/(1 + eps)
number_formula = (1 + r**2)**3/((1 - r**2)*(1 + r**4))
print(f"impurity mass deficit {eps:.2f}, decay factor r {r:.4f},"
      f" predicted N p {number_formula:.3f} atoms")
for n_ring in (400, 800):
    squared = impurity_mode(n_ring, eps)
    p_bound = participation(squared)
    assert abs(n_ring*p_bound/number_formula - 1) < 1e-5
    assert abs(np.sqrt(squared[6]/squared[5]) - r) < 1e-5
    print(f"bound mode N={n_ring}: p {p_bound:.5f},"
          f" N p {n_ring*p_bound:.3f} atoms")

# In one small ring the same bound mode can imitate the sine wave
sizes = np.arange(6, 82, 2)
ratios = np.array([participation(impurity_mode(n, eps)) for n in sizes])
best = np.argmin(abs(ratios - 2/3))
assert abs(ratios[best] - 2/3) < 0.03
print(f"bound mode in a small ring N={sizes[best]}: p {ratios[best]:.4f}")

print("PASS")
```

Printed output:

```
mean sin^2, mean sin^4, limit of p: 1/2 3/8 2/3
fixed chain N=59: p lowest mode 0.67797, exceptional middle mode 0.50847
fixed chain N=599: p lowest mode 0.66778, exceptional middle mode 0.50083
polarisation [1, 0, 0]: p by atoms 0.6667, by components 0.2222
polarisation [1, 2, 2]: p by atoms 0.6667, by components 0.5455
polarisation [1, 1, 1]: p by atoms 0.6667, by components 0.6667
two perpendicular waves a quarter period apart: p 1.0000
product of three sines: p 0.2963
masses Si, O, mean: 28.085, 15.999, 20.028 u
density 2.2 g/cm^3, sound speed 3.8 km/s
site spacing 0.2473 nm
predicted mass-weighted p: 0.6168
box N=432, length 2.97 nm, spring spread +-0 %:
  mean p 0.6656 (range 0.6617 to 0.6692), mass-weighted 0.6046
  sine share 99.94 %, frequency 1.263 THz, N p = 288 atoms
box N=864, length 5.93 nm, spring spread +-0 %:
  mean p 0.6664 (range 0.6647 to 0.6684), mass-weighted 0.6131
  sine share 99.99 %, frequency 0.638 THz, N p = 576 atoms
box N=864, length 5.93 nm, spring spread +-50 %:
  mean p 0.6678 (range 0.6625 to 0.6741), mass-weighted 0.6127
  sine share 99.93 %, frequency 0.630 THz, N p = 577 atoms
random positions, N=864: p 0.6666, standard deviation 0.0119 (formula 0.0120)
non-affine share 0.2: p sampled 0.6412, formula 0.6410
non-affine share 0.5: p sampled 0.6156, formula 0.6154
non-affine share 1.0: p sampled 0.6003, formula 0.6000
at 300 K: h f/(k T) 0.102, rms displacement 0.00299 nm, rms strain 0.317 %
impurity mass deficit 0.05, decay factor r 0.9048, predicted N p 19.852 atoms
bound mode N=400: p 0.04963, N p 19.852 atoms
bound mode N=800: p 0.02482, N p 19.852 atoms
bound mode in a small ring N=32: p 0.6657
PASS
```
